# The Blöchl-Parrinello estimate of the adiabatic fictitious kinetic energy: verification in Python

```python
# Bloechl-Parrinello estimate of the Car-Parrinello fictitious kinetic energy (Hartree a.u.).
# L = mu sum_i <dpsi_i/dt|dpsi_i/dt> + M V^2/2 - E + constraints; K = first term; occupation 1.
# Under test:
#   rigid orbitals, Maxwell ions:  <K> = E_BP = 2 kT (mu/M) Ts,  Ts = sum_i <psi_i|-lap/2|psi_i>
#   true adiabatic value: E_ad = mu (kT/M) sum_coords g,  g = sum_i <d psi_i|Q|d psi_i>,
#   Q = projector on empty states; dM = 2 mu g is the mass dragged by an ion;
#   orbital friction gamma damps ion energy at rate gamma dM/(M+dM);
#   driven ion R = A sin(wt): K and excess energy follow damped modes Omega^2 = (e_a-e_i)/mu.
import itertools
import numpy as np
from scipy import constants as sc
from pyscf import gto, dft
from pyscf.data import elements

def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)

# ---------------- 1D model: well -3 sech^2(x-R), independent electrons ----------------
N, L, mu, M, w0 = 80, 20.0, 100.0, 2000.0, 0.003
spring = M * w0**2
x = (np.arange(N) - N // 2) * L / N
k = 2 * np.pi * np.fft.fftfreq(N, L / N)
Tm = np.real(np.fft.ifft(0.5 * k[:, None]**2 * np.fft.fft(np.eye(N), axis=0), axis=0))
eps, U = np.linalg.eigh(Tm + np.diag(-3 / np.cosh(x)**2))
dHdR = -6 * np.tanh(x) / np.cosh(x)**2

def response(n):
    gap = eps[n:, None] - eps[None, :n]
    return gap, -(U[:, n:].T @ (dHdR[:, None] * U[:, :n])) / gap

def cp_run(n, steps, dt, gamma=0.0, R0=0.0, drive=None, kick=None):
    C = U[:, :n].copy()
    if R0 != 0:
        C = np.linalg.eigh(Tm + np.diag(-3 / np.cosh(x - R0)**2))[1][:, :n]
    Cold = C.copy() if kick is None else C - dt * kick
    R, Rold = R0, R0 - 0.5 * dt**2 * spring * R0 / M
    I, h, out = np.eye(n), 0.5 * gamma * dt, np.zeros((steps, 5))
    for s in range(steps):
        if drive is not None:
            R = drive(s * dt)
        th = np.tanh(x - R)
        s2 = 1 - th * th
        HC = Tm @ C - (3 * s2)[:, None] * C
        lam = C.T @ HC
        Cb = (2 * C - (1 - h) * Cold - dt**2 / mu * (HC - C @ lam)) / (1 + h)
        A, B = I - Cb.T @ Cb, C.T @ Cb - I
        X = 0.5 * A
        for _ in range(3):
            X = 0.5 * (A - B.T @ X - X @ B - X @ X)
        Cnew = Cb + C @ X
        Cdot = (Cnew - Cold) / (2 * dt)
        force = -spring * R + np.sum((C * C).sum(1) * 6 * s2 * th)
        Rnew = 2 * R - Rold + dt**2 * force / M
        P = C.T @ Cdot
        out[s] = (R, (Rnew - Rold) / (2 * dt), mu * np.sum(Cdot**2),
                  np.trace(lam) - eps[:n].sum(), np.abs(P - P.T).max())
        Cold, C, Rold, R = C, Cnew, R, Rnew
    assert np.abs(C.T @ C - I).max() < 1e-10
    return out

twoT = [2 * U[:, i] @ Tm @ U[:, i] for i in range(2)]
close(twoT[0], 4 / 5, 1e-5); close(twoT[1], 7 / 5, 1e-5)
g_closed = {1: 4 / 5, 2: 11 / 5 - 9 * np.pi**2 / 64}
print(f"model: mu={mu:.0f} Ha atu^2, M={M:.0f} m_e, bare w0={w0} 1/atu, amplitude 0.5 bohr")
print(f"model levels: {eps[0]:.5f}, {eps[1]:.5f} Ha; 2T: {twoT[0]:.5f}, {twoT[1]:.5f} bohr^-2")
dt = 1.5
for n in (1, 2):
    gap, d = response(n)
    g = np.sum(d**2)
    close(g, g_closed[n], 1e-4)
    o = cp_run(n, 6000, dt, R0=0.5)
    R = o[:, 0]
    c = np.where(R[:-1] * R[1:] < 0)[0]
    tc = dt * (c + R[c] / (R[c] - R[c + 1]))
    w = np.pi * (len(tc) - 1) / (tc[-1] - tc[0])
    ratio = o[c[0]:c[-1], 2].mean() / (0.5 * M * (o[c[0]:c[-1], 1]**2).mean())
    dM, dM_rigid = 2 * mu * g, 2 * mu * sum(twoT[:n])
    close(ratio, dM / M, 1e-2)            # nonadiabatic terms are of order (w/Omega)^2
    close(w, w0 * np.sqrt(M / (M + dM)), 1e-3)
    assert o[:, 4].max() < 1e-6 * np.abs(o[:, 1]).max()
    if n == 2:
        assert ratio < 0.5 * dM_rigid / M
    print(f"n={n}: g={g:.5f} bohr^-2, dM={dM:.2f} m_e, rigid dM={dM_rigid:.2f} m_e")
    print(f"n={n}: CP <K>/<Kion>={ratio:.5f}, dM/M={dM/M:.5f}, rigid={dM_rigid/M:.5f}")
    print(f"n={n}: CP w={w:.6e}, predicted={w0*np.sqrt(M/(M+dM)):.6e} 1/atu")
print(f"n=2: lowest Omega={np.sqrt(gap.min()/mu):.4f} 1/atu")

gam = 0.002
aR = np.abs(cp_run(2, 6000, dt, gamma=gam, R0=0.5)[:, 0])
pk = np.where((aR[1:-1] > aR[:-2]) & (aR[1:-1] >= aR[2:]))[0] + 1
rate = -2 * np.polyfit(pk * dt, np.log(aR[pk]), 1)[0]
close(rate, gam * dM / (M + dM), 1e-2)
print(f"drag n=2, gamma={gam} 1/atu: CP rate={rate:.4e}, predicted={gam*dM/(M+dM):.4e} 1/atu")

Amp, wd = 0.02, 0.01
dtd, Om2 = 2 * np.pi / wd / 400, gap / mu
Ead = 0.5 * mu * g * Amp**2 * wd**2
print(f"driven n=2: A={Amp} bohr, w={wd} 1/atu, E_ad={Ead:.4e} Ha")
for gam in (0.02, 0.3, 1.0):
    o = cp_run(2, 2400, dtd, gamma=gam, drive=lambda t: Amp * np.sin(wd * t))[1200:]
    D = (Om2 - wd**2)**2 + (gam * wd)**2
    Kp = 0.5 * mu * Amp**2 * wd**2 * np.sum(d**2 * Om2**2 / D)
    Ep = 0.5 * Amp**2 * np.sum(gap * d**2 * (wd**4 + (gam * wd)**2) / D)
    Km, Em = o[:, 2].mean(), o[:, 3].mean()
    close(Km, Kp, 1e-2); close(Em, Ep, 1e-2)   # linearization error of order A^2 * 2T
    print(f" gamma={gam} 1/atu: K/E_ad CP {Km/Ead:.4f} formula {Kp/Ead:.4f};"
          f" excess/E_ad CP {Em/Ead:.4f} formula {Ep/Ead:.4f}")
o = cp_run(2, 4000, 0.5, drive=lambda t: 0.0, kick=1e-3 * U[:, 2:] @ d)
close(o[:, 2].mean(), o[:, 3].mean(), 2e-2)    # finite-time average, error 1/(Omega t)
print(f"free orbital motion: <K>={o[:,2].mean():.4e} Ha, <E-E_BO>={o[:,3].mean():.4e} Ha")

# ---------------- Bi atom and Bi2: PBE, LANL2DZ basis and core potential ----------------
pc = sc.physical_constants
meV = 1e3 * pc['Hartree energy in eV'][0]
mu, Temp = 400.0, 600.0
kT = Temp * pc['kelvin-hartree relationship'][0]
mass_u = elements.MASSES[83]
M = mass_u * sc.atomic_mass / sc.m_e

def make(coords, spin):
    return gto.M(atom=[('Bi', tuple(r)) for r in coords], unit='Bohr', basis='lanl2dz',
                 ecp='lanl2dz', spin=spin, verbose=0)

def solve(mol, dm0=None):
    mf = dft.UKS(mol) if mol.spin else dft.RKS(mol)
    mf.xc, mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 'pbe', 1e-11, 1e-6, 100
    mf.grids.atom_grid, mf.grids.prune = (60, 194), None
    mf.kernel(dm0=dm0)
    assert mf.converged
    if mol.spin:
        occ = [mf.mo_coeff[s][:, mf.mo_occ[s] > 0.5] for s in (0, 1)]
    else:
        occ = [mf.mo_coeff[:, mf.mo_occ > 0.5]] * 2
    return mf, occ

def loss(m1, o1, m2, o2):      # N - tr(S S^T), gauge invariant
    S = gto.intor_cross('int1e_ovlp', m1, m2)
    return sum(a.shape[1] - np.sum((a.T @ S @ b)**2) for a, b in zip(o1, o2))

def analytic(mol, occ):        # Ts, and g_aa for a translation of the whole system
    n = mol.nao
    G = mol.intor('int1e_ipovlpip').reshape(3, 3, n, n)
    Dm, T = mol.intor('int1e_ipovlp'), mol.intor('int1e_kin')
    Ts = sum(np.trace(c.T @ T @ c) for c in occ)
    gt = np.array([sum(np.trace(c.T @ G[a, a] @ c) - np.sum((c.T @ Dm[a] @ c)**2)
                       for c in occ) for a in range(3)])
    return Ts, gt, G, T

atom = make([[0, 0, 0]], 3)
mf, occ = solve(atom)
ea = mf.mo_energy[0][mf.mo_occ[0] > 0.5]
assert atom.nelectron == 5 and np.ptp(ea[1:]) < 1e-6 and np.ptp(ea) > 0.1
Ts, gt, G, T = analytic(atom, occ)
p = occ[0][:, 3]
Tp = p @ T @ p
ev = np.linalg.eigvalsh(np.einsum('abmn,m,n->ab', G, p, p))
assert np.allclose(ev / (2 * Tp), [0.2, 0.2, 0.6], atol=1e-5)
E_BP, E_ad = 2 * kT * mu / M * Ts, mu * kT / M * gt.sum()
sig = np.sqrt(kT / M)
tau = 0.01 / sig
Kr = Kq = Kp1 = 0.0            # 2-point Gauss-Hermite rule per velocity component
for sgn in itertools.product((-1, 1), repeat=3):
    m2 = make([np.array(sgn) * sig * tau], 3)
    S = gto.intor_cross('int1e_ovlp', atom, m2)
    Kr += mu * sum(np.sum(2 - 2 * np.diag(c.T @ S @ c)) for c in occ) / tau**2 / 8
    Kp1 += mu * (2 - 2 * p @ S @ p) / tau**2 / 8
    Kq += mu * loss(atom, occ, m2, occ) / tau**2 / 8
close(Kr, E_BP, 1e-3); close(Kp1, 2 * kT * mu / M * Tp, 1e-3); close(Kq, E_ad, 1e-3)
dl = 0.02
m2 = make([[dl, 0, 0]], 3)
close(loss(atom, occ, m2, solve(m2)[1]) / dl**2, gt[0], 3e-3)
assert E_ad < E_BP
print(f"Bi: mu={mu:.0f} Ha atu^2, T={Temp:.0f} K, kT={kT:.5e} Ha")
print(f"Bi: M={mass_u:.3f} u = {M:.0f} m_e, mu/M={mu/M:.5e} bohr^2")
print(f"Bi T: s up {occ[0][:,0]@T@occ[0][:,0]:.4f}, s down {occ[1][:,0]@T@occ[1][:,0]:.4f},"
      f" each p {Tp:.4f}, Ts {Ts:.4f} Ha")
print(f"Bi p orbital G eigenvalues: {ev[0]:.4f} {ev[1]:.4f} {ev[2]:.4f} bohr^-2")
print(f"Bi: 2Ts/3={2*Ts/3:.4f}, g={gt[0]:.4f}, removed={2*Ts/3-gt[0]:.4f} bohr^-2")
print(f"Bi: E_BP={E_BP:.4e} Ha = {E_BP*meV:.4f} meV; from overlaps {Kr:.4e} Ha")
print(f"Bi: E_ad={E_ad:.4e} Ha = {E_ad*meV:.4f} meV; from overlaps {Kq:.4e} Ha")
print(f"Bi: E_ad/E_BP={E_ad/E_BP:.4f}, ionic 3kT/2={1.5*kT:.4e} Ha")
print(f"Bi: rigid dM/M={4*mu*Ts/3/M:.4e}, projected dM/M={2*mu*gt[0]/M:.4e}")
print(f"64 free Bi: E_BP={64*E_BP:.4e} Ha = {64*E_BP*meV:.2f} meV,"
      f" E_ad={64*E_ad:.4e} Ha = {64*E_ad*meV:.2f} meV")
print(f"64 free Bi, fixed centre of mass: E_BP={63*E_BP:.4e} Ha")

bond = 5.0
R0 = np.array([[0, 0, -bond / 2], [0, 0, bond / 2]])
dim = make(R0, 0)
mf2, occ2 = solve(dim)
dm = mf2.make_rdm1()
Ts2, gt2 = analytic(dim, occ2)[:2]

def metric(axis, s1, s2, signs):
    tot = 0.0
    for sg in signs:
        Rn = R0.copy()
        Rn[0, axis] += sg * s1 * dl
        Rn[1, axis] += sg * s2 * dl
        m = make(Rn, 0)
        tot += loss(dim, occ2, m, solve(m, dm)[1])
    return tot / len(signs) / dl**2

gs = {}
for ax, name, signs in ((0, 'x', (1,)), (2, 'z', (1, -1))):
    gs[ax], grel = metric(ax, 1, 0, signs), metric(ax, 1, -1, signs)
    close(4 * gs[ax], gt2[ax] + grel, 5e-3)   # finite step and SCF residual
    print(f"Bi2 {name}: g single {gs[ax]:.4f}, translation {gt2[ax]:.4f},"
          f" relative {grel:.4f} bohr^-2")
E_BP2, E_ad2 = 2 * kT * mu / M * Ts2, mu * kT / M * 2 * (2 * gs[0] + gs[2])
nocc = occ2[0].shape[1]
hl = mf2.mo_energy[nocc] - mf2.mo_energy[nocc - 1]
assert hl > 0.01
print(f"Bi2: bond={bond} bohr, step={dl} bohr, Ts={Ts2:.4f} Ha")
print(f"Bi2: KS gap={hl:.4f} Ha, sqrt(gap/mu)={np.sqrt(hl/mu):.4e} 1/atu")
print(f"Bi2 per atom: E_BP={E_BP2/2:.4e} Ha = {E_BP2/2*meV:.4f} meV")
print(f"Bi2 per atom: E_ad={E_ad2/2:.4e} Ha = {E_ad2/2*meV:.4f} meV")
print(f"Bi2: E_ad/E_BP={E_ad2/E_BP2:.4f}")
print("all tests passed")
```

Running it gives:

```
model: mu=100 Ha atu^2, M=2000 m_e, bare w0=0.003 1/atu, amplitude 0.5 bohr
model levels: -2.00000, -0.50000 Ha; 2T: 0.80000, 1.40000 bohr^-2
n=1: g=0.80000 bohr^-2, dM=160.00 m_e, rigid dM=160.00 m_e
n=1: CP <K>/<Kion>=0.08014, dM/M=0.08000, rigid=0.08000
n=1: CP w=2.886675e-03, predicted=2.886751e-03 1/atu
n=2: g=0.81209 bohr^-2, dM=162.42 m_e, rigid dM=440.00 m_e
n=2: CP <K>/<Kion>=0.08149, dM/M=0.08121, rigid=0.22000
n=2: CP w=2.884993e-03, predicted=2.885137e-03 1/atu
n=2: lowest Omega=0.0707 1/atu
drag n=2, gamma=0.002 1/atu: CP rate=1.5052e-04, predicted=1.5022e-04 1/atu
driven n=2: A=0.02 bohr, w=0.01 1/atu, E_ad=1.6242e-06 Ha
 gamma=0.02 1/atu: K/E_ad CP 1.0243 formula 1.0244; excess/E_ad CP 0.0634 formula 0.0634
 gamma=0.3 1/atu: K/E_ad CP 0.8823 formula 0.8824; excess/E_ad CP 9.3133 formula 9.3139
 gamma=1.0 1/atu: K/E_ad CP 0.4701 formula 0.4701; excess/E_ad CP 42.3171 formula 42.3197
free orbital motion: <K>=4.0586e-05 Ha, <E-E_BO>=4.0655e-05 Ha
Bi: mu=400 Ha atu^2, T=600 K, kT=1.90009e-03 Ha
Bi: M=208.980 u = 380948 m_e, mu/M=1.05001e-03 bohr^2
Bi T: s up 0.3037, s down 0.3033, each p 0.3324, Ts 1.6042 Ha
Bi p orbital G eigenvalues: 0.1330 0.1330 0.3989 bohr^-2
Bi: 2Ts/3=1.0695, g=0.8169, removed=0.2526 bohr^-2
Bi: E_BP=6.4011e-06 Ha = 0.1742 meV; from overlaps 6.4009e-06 Ha
Bi: E_ad=4.8892e-06 Ha = 0.1330 meV; from overlaps 4.8890e-06 Ha
Bi: E_ad/E_BP=0.7638, ionic 3kT/2=2.8501e-03 Ha
Bi: rigid dM/M=2.2459e-03, projected dM/M=1.7154e-03
64 free Bi: E_BP=4.0967e-04 Ha = 11.15 meV, E_ad=3.1291e-04 Ha = 8.51 meV
64 free Bi, fixed centre of mass: E_BP=4.0327e-04 Ha
Bi2 x: g single 0.8594, translation 1.6481, relative 1.7897 bohr^-2
Bi2 z: g single 0.6717, translation 1.1504, relative 1.5363 bohr^-2
Bi2: bond=5.0 bohr, step=0.02 bohr, Ts=3.1760 Ha
Bi2: KS gap=0.0783 Ha, sqrt(gap/mu)=1.3995e-02 1/atu
Bi2 per atom: E_BP=6.3365e-06 Ha = 0.1724 meV
Bi2 per atom: E_ad=4.7694e-06 Ha = 0.1298 meV
Bi2: E_ad/E_BP=0.7527
all tests passed
```
